The Γ–X Conduction Valley Crossing in AlGaAs

**Problem**

The alloy Al(x)Ga(1−x)As has aluminium fraction x, with 0 ≤ x ≤ 1. Its valence band has its maximum at Γ, the centre of the Brillouin zone. Its conduction band has several local minima, called valleys. At room temperature the energies of the Γ and X valleys, both measured from the valence maximum, are

E_Γ(x) = 1.424 + 1.247x

E_X(x) = 1.900 + 0.125x + 0.143x²

in eV.

(a) Show that the lower of these two valleys changes once as x runs from 0 to 1, and find the composition x_c at which it does.

(b) What happens to the band gap and to its slope at x_c? Classify the alloys with x = 0.30 and x = 0.60.

(c) How far does x_c move if the energy difference between the valleys is wrong by 10 meV?

(d) There is a third set of valleys, at L. Roughly, E_L = 1.424 + 0.28 + 0.64x in eV. Does it alter the conclusion?

(e) Estimate how x_c moves with temperature, and with strain in a layer grown on GaAs.

(f) Is x_c also the composition at which most electrons leave the Γ valley?

**Solution**

**(a) One crossing, and where it lies**

Both energies are measured from the same valence maximum, so that reference cancels in their difference. Define

D(x) = E_X(x) − E_Γ(x).

If D is positive, Γ is the lower valley; if D is negative, X is. Subtracting term by term gives

D(x) = (1.900 − 1.424) + (0.125 − 1.247)x + 0.143x²

D(x) = 0.476 − 1.122x + 0.143x².

At the two ends of the composition range,

D(0) = 0.476 eV

D(1) = 0.476 − 1.122 + 0.143 = −0.503 eV.

D is continuous and changes sign, so it vanishes at least once in between. To see that it vanishes only once, take the slope:

D′(x) = −1.122 + 0.286x.

This slope increases with x, so on the interval its largest value is the one at x = 1, which is −0.836 eV per unit x. The slope is therefore negative throughout, D falls steadily, and it can pass through zero only once. Γ is lower on the GaAs side of that point and X on the AlAs side.

To locate the zero, write the condition D = 0 as

ax² − bx + c = 0, with a = 0.143, b = 1.122, c = 0.476.

The two roots are (b ± s)/(2a), where

s = √(b² − 4ac) = √(1.258884 − 0.272272) = 0.99328.

The root with the plus sign is 7.396, which is not a possible composition. The other root is a difference of two similar numbers. It is better conditioned after multiplying numerator and denominator by b + s, because (b − s)(b + s) = b² − s² = 4ac:

x_c = (b − s)/(2a) = 4ac/[2a(b + s)] = 2c/(b + s).

With the numbers inserted,

x_c = 0.952/(1.122 + 0.99328) = 0.4501.

The lower valley changes near 45 percent aluminium. The signs on either side confirm this by hand:

D(0.44) = 0.47600 − 0.49368 + 0.02768 = +0.0100 eV

D(0.46) = 0.47600 − 0.51612 + 0.03026 = −0.0099 eV.

A direct comparison of the two energies on a composition grid of step 0.00001 also finds a single change, at x = 0.45006.

The role of the quadratic term can be read from a simpler estimate. Without it, the valleys would cross at c/b = 0.4242. The term raises X, by an amount that grows with x, so Γ needs more aluminium to overtake it. Rewriting D = 0 as

x = (0.476 + 0.143x²)/1.122

and inserting the first estimate on the right gives 0.4472, then 0.4497, then 0.4500. The convergence is quick because the right-hand side depends weakly on x: its derivative near the root is 0.286 × 0.450/1.122 ≈ 0.11, so each step leaves about one ninth of the previous error.

**(b) The gap at the crossing**

In this two-valley description the band gap is the smaller of E_Γ and E_X. Below x_c the lowest conduction state and the highest valence state are both at Γ, and the gap is direct. Above x_c the lowest conduction state is at X while the highest valence state remains at Γ, and the gap is indirect. An electron at X then cannot recombine across the gap by emitting a photon alone, because the photon carries far too little crystal momentum; a phonon or the disorder of the alloy must supply the difference.

The gap itself does not jump, since the two energies are equal at x_c:

E_Γ(x_c) = 1.424 + 1.247 × 0.45006 = 1.985 eV.

This corresponds to a vacuum wavelength of about 625 nm. The slope of the gap does jump. Just below x_c it is the slope of Γ, 1.247 eV per unit x. Just above, it is the slope of X:

E_X′(x_c) = 0.125 + 0.286 × 0.45006 = 0.254 eV per unit x.

The gap therefore has a kink, and just beyond it additional aluminium widens the gap about five times more slowly. The contrast weakens further on, because the slope of X grows to 0.411 eV per unit x at x = 1, about one third of 1.247.

For x = 0.30,

E_Γ = 1.424 + 0.3741 = 1.7981 eV

E_X = 1.900 + 0.0375 + 0.01287 = 1.9504 eV.

Γ is lower by 0.152 eV, so the gap is direct. For x = 0.60,

E_Γ = 1.424 + 0.7482 = 2.1722 eV

E_X = 1.900 + 0.0750 + 0.05148 = 2.0265 eV.

X is lower by 0.146 eV, so the gap is indirect.

The linear form of E_Γ is best trusted up to about the crossing. Beyond x = 0.45 the Γ energy bends upward, by roughly 1.1(x − 0.45)² eV. At x = 0.60 this adds 1.1 × 0.0225 eV, or about 25 meV. The addition is never negative, so it raises Γ further above X and cannot produce a second crossing.

**(c) Sensitivity to the energies**

Suppose the true valley separation is D(x) + δ, with δ a small constant. The new crossing x_c + Δx satisfies, to first order,

D(x_c) + D′(x_c)Δx + δ = 0.

The first term is zero and D′ is negative, so

Δx = δ/|D′(x_c)|.

The steepness follows from part (a). Since 2ax_c = b − s,

|D′(x_c)| = b − 2ax_c = s = 0.993 eV per unit x.

An error of +10 meV thus moves the crossing by 0.010/0.993 ≈ +0.010; solving the shifted equation afresh gives +0.0101. A convenient reading is that one meV in the valley separation is worth about 0.001 in composition. The third decimal of x_c is therefore meaningful only if the separation is known to about 1 meV. "Near 45 percent" is a fair statement of the result, while 0.45006 is merely the root of the given polynomials.

**(d) The L valley**

The given Γ and X energies cannot by themselves show that one of these valleys is the overall conduction minimum. For that, L must lie above the lower of the two. The slopes show where this is most in doubt. Below x_c the height of L above Γ changes at the rate

0.64 − 1.247 = −0.607 eV per unit x,

so L approaches. Above x_c the height of L above X changes at the rate 0.64 − E_X′. The slope of X is at most 0.125 + 0.286 = 0.411 eV per unit x, so this rate is positive and L recedes. The closest approach is at x_c itself. There

E_L − E_Γ = 0.28 − 0.607 × 0.45006 = 0.0068 eV.

With these values L stays above, and the conduction minimum passes directly from Γ to X. The margin is only about 7 meV, however, and the L parameters are rough. They do not settle the order of the three valleys at the crossing.

It is therefore worth seeing what a lower L would do. Let L lie a depth d below the other two at x_c. Going down in composition, L meets Γ after a distance d/0.607. Going up, it meets X after a distance of approximately d/(0.64 − 0.254) = d/0.386. If L is 20 meV lower than assumed, then d = 20 − 6.8 = 13.2 meV, and the edges are

x_c − 0.0132/0.607 = 0.428

x_c + 0.0132/0.386 = 0.484.

A scan of all three energies gives 0.428 and 0.485; the small difference at the upper edge comes from the curvature of X, which the straight-line estimate omits. In this case the minimum would go from Γ to L to X, within a window around 45 percent. The gap would become indirect at the lower edge, near 43 percent. The statement that the minimum changes valley near 45 percent survives, but the direct passage from Γ to X holds only if L stays above.

**(e) Temperature and strain**

Each valley energy falls on heating. The Varshni form describes this as a lowering αT²/(T + β). Rough values are α_Γ = 0.54 meV/K and α_X = 0.46 meV/K, with β = 200 K for both. Only the difference matters for D. Relative to 300 K,

δ(T) = (α_Γ − α_X)[T²/(T + β) − 300²/(300 + β)].

The sign is positive for heating because Γ falls faster than X, which enlarges D = E_X − E_Γ. The second term in the bracket is 180 K. At 400 K the first term is 266.7 K, so

δ = 0.08 × 86.7 = +6.9 meV, and x_c = 0.457.

At 77 K the first term is 21.4 K, so

δ = 0.08 × (−158.6) = −12.7 meV, and x_c = 0.437.

The gaps themselves shift considerably more than this, but most of the shift is common to both valleys. Because δ depends on a small difference of two rough coefficients, its size is an estimate only.

These values are crossings of Γ with X alone. On heating, L can come between them: with a rough α_L = 0.605 meV/K and the same β, L falls 5.6 meV further than Γ between 300 K and 400 K. At 400 K it is then the lowest valley from about x = 0.452 to 0.465, and the gap becomes indirect at the lower of these compositions.

Now consider, at 300 K, a thin layer grown on a (001) GaAs surface without relaxing. AlAs has a lattice constant roughly 0.14 percent larger than GaAs, so at x_c the layer is compressed in its plane by

e_p = −0.0014 × 0.450 = −0.00063.

Its top surface is free, so the stress along the growth direction vanishes: C₁₁e_n + 2C₁₂e_p = 0. With a rough ratio C₁₂/C₁₁ = 0.45,

e_n = −2 × 0.45 × e_p = +0.00057.

The relative volume change is 2e_p + e_n = −0.00069. Two effects follow.

First, compression raises Γ relative to the average of the X valleys. With a rough relative potential of −9 eV, the rise is (−9)(−0.00069) eV = 6.2 meV, and this lowers D by the same amount.

Second, the X valleys split. Those with their axes in the plane move by Ξ(e_p − volume change/3). With a rough Ξ = 6 eV this is

6 × (−0.00063 + 0.00023) eV = −2.4 meV.

These are the lowest X valleys, so D falls by a further 2.4 meV. The total is −8.6 meV, and the crossing of Γ with X moves to x_c = 0.441. The strain shift of L is not included in this estimate.

**(f) The lowest valley and the most populated valley**

The lowest valley need not hold most of the electrons at a finite temperature. For parabolic valleys and a dilute electron gas in equilibrium, the density in valley v is proportional to

m_v^(3/2) exp(−E_v/kT),

where m_v is the density-of-states mass, with the number of equivalent valleys included. Rough values, held fixed over the composition range, are 0.10 for Γ, 0.79 for X and 0.60 for L, in units of the free-electron mass. Relative to Γ, the weights are

X: (0.79/0.10)^(3/2) = 22.2

L: (0.60/0.10)^(3/2) = 14.7.

At 300 K, kT = 25.85 meV. At the crossing X has the same energy as Γ, and L is 6.8 meV higher, so

(n_X + n_L)/n_Γ = 22.2 + 14.7 exp(−6.8/25.85) ≈ 33.5.

Γ then holds 1/(1 + 33.5), or 2.9 percent of the electrons. Most have left it well before it ceases to be the lowest valley. The composition at which half have left solves

22.2 exp[−(E_X − E_Γ)/kT] + 14.7 exp[−(E_L − E_Γ)/kT] = 1,

and the solution is x = 0.335. There L lies about 77 meV above Γ and X about 116 meV above it, so the two terms are roughly 0.75 and 0.25. With these values the loss is mainly to L, but both this and the half-way point depend on the rough L energy. An L valley 30 meV lower would put the half-way point near 0.30; one 30 meV higher would put it near 0.36 and make X the larger part of the loss. Letting the masses vary with composition would lower it by only a few thousandths, so "near one third" is a fair reading for these valley energies.

In the limit T → 0 both exponentials vanish wherever Γ is lowest. In a dilute gas the electrons then all occupy the lowest valley, and the two questions have the same answer. It is the large density of states of X and L, combined with thermal excitation, that separates them at room temperature.

Doping lowers the half-way point, by an amount that grows with the electron density. At a total density of 10¹⁸ cm⁻³ Fermi–Dirac statistics give x = 0.327 instead of 0.335, with masses and temperature unchanged. At 10¹⁹ cm⁻³ the same parabolic model gives about 0.26, so the dilute result no longer serves there. The small density of states at Γ fills first. Placing a given number of electrons there requires a higher Fermi level than the dilute formula predicts, and this puts more electrons into the other valleys.

**Comparison with real layers**

An aluminium fraction near 0.30 is typical of barrier layers in GaAs heterostructures, and 0.60 is a plausible value for a wide-gap cladding layer. Both lie about 0.15 eV from the crossing in valley separation. The temperature and strain shifts found above are more than ten times smaller, so neither alters the classification of these two alloys. A layer designed for x between about 0.41 and 0.47 is different: its classification depends on its temperature, its strain, the exact valley energies and the accuracy of its composition. An L valley 30 meV lower than assumed, for example, would end the direct gap near x = 0.41. For a light emitter the population matters as well. In this model, an alloy slightly below x_c has a direct gap but keeps only a few percent of its electrons in the valley from which direct emission occurs. Efficient emission at room temperature therefore calls for an aluminium fraction well below 0.45, if the carriers are close to thermal equilibrium among the valleys.

Computed results

```
D at x=0: 0.476 eV
D at x=1: -0.503 eV
largest slope of D on [0,1]: -0.836 eV per unit x
D at x=0.44: 10.00 meV
D at x=0.46: -9.86 meV
estimate without quadratic term: x = 0.4242
iteration 1: x = 0.4472
iteration 2: x = 0.4497
iteration 3: x = 0.4500
square root in the solution: 0.99328 eV
crossing x_c: 0.45006 = 45.0 percent Al
crossing found by scan: 0.45006
other root: 7.396
gap at crossing: 1.9852 eV = 624.5 nm
slope of minimum gap below x_c: 1.247 eV per unit x
slope of minimum gap above x_c: 0.254 eV per unit x
steepness |D'| at x_c: 0.9933 eV per unit x
crossing shift for +10 meV in D: +0.0101
x=0.30: Gamma 1.7981 eV, X 1.9504 eV
x=0.30: D = 152.3 meV
x=0.60: Gamma 2.1722 eV, X 2.0265 eV
x=0.60: D = -145.7 meV
rough L input: offset 0.28 eV, slope 0.64 eV per unit x
L above crossing (rough): 6.8 meV
L lowered by 20 meV: depth 13.2 meV
L window, first order: x = 0.428 to 0.484
L window, scan: x = 0.428 to 0.485
rough Varshni alpha Gamma: 0.54 meV/K
rough Varshni alpha X: 0.46 meV/K
rough Varshni beta, both: 200 K
77 K: D shift -12.7 meV, x_c = 0.437
400 K: D shift +6.9 meV, x_c = 0.457
rough AlAs/GaAs mismatch: 0.14 percent
rough elastic ratio C12/C11: 0.45
rough Gamma-minus-X volume potential: -9.0 eV
rough X shear potential: 6.0 eV
in-plane strain at x_c: -0.063 percent
strain: D shift -8.6 meV, x_c = 0.441
extra Gamma gap at x=0.60 (rough): 25 meV
rough DOS masses G, X, L: 0.1, 0.79, 0.6 m_e
kT at 300 K: 25.85 meV
DOS weights relative to Gamma: X 22.2, L 14.7
Gamma share of electrons at x_c: 2.9 percent
half of electrons outside Gamma, dilute: x = 0.335
same at 1e+18 cm^-3: x = 0.327
```
